# Cupric Ion Depletion and Critical Depth in a Narrow Blind Via: verification in Python

```python
"""
Result under test: cupric ion profile in a narrow blind via (radius a, depth L)
with first-order deposition k*c on side wall and bottom, mouth held at c0:
  c(z)/c0 = [cosh m(L-z) + b sinh m(L-z)] / [cosh mL + b sinh mL],
  m = sqrt(2k/(aD)),  b = k/(mD) = m a/2,
and the via depth at which bottom growth is 0.9 of mouth growth:
  L* = (1/m) ln{[R + sqrt(R^2 - 1 + b^2)]/(1 + b)},  R = 1/0.9.
D: diffusivity, k: deposition constant, z: distance from the mouth.
Internal units: cm, s, mol, A, V. Concentrations in the solvers are c/c0.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.sparse import diags, identity, kron
from scipy.sparse.linalg import spsolve

UM = 1e-4                       # one micrometre in cm
F = const.physical_constants["Faraday constant"][0]
RT = const.R * 298.15

# Rough typical inputs: through-silicon via, high-acid copper sulfate bath
a = 2.5 * UM
D = 5e-6
c0 = 0.25e-3                    # mol/cm3
i_mouth = 1e-3                  # A/cm2
ratio_target = 0.9
deep_via = 50 * UM
copper_molar_mass, copper_density = 63.55, 8.96    # g/mol, g/cm3
acid_total = 1.8e-3             # mol/cm3 of sulfuric acid
alpha = 0.5                     # cathodic transfer coefficient
overpotential = 0.1             # V, magnitude; at this current it implies an inhibited surface
bottom_boost = 10.0             # illustrative additive contrast
k = i_mouth / (2 * F * c0)


# ---------- derived formulas ----------
def decay(a, D, k):
    return np.sqrt(2 * k / (a * D))


def profile(z, L, a, D, k):
    m = decay(a, D, k)
    b = m * a / 2
    s = m * (L - z)
    return (np.cosh(s) + b * np.sinh(s)) / (np.cosh(m * L) + b * np.sinh(m * L))


def bottom_conc(L, a, D, k, k_bottom):
    m = decay(a, D, k)
    return 1 / (np.cosh(m * L) + k_bottom / (m * D) * np.sinh(m * L))


def mouth_flux(L, a, D, k):     # divided by c0
    m = decay(a, D, k)
    b = m * a / 2
    sh, ch = np.sinh(m * L), np.cosh(m * L)
    return D * m * (sh + b * ch) / (ch + b * sh)


def critical_depth(a, D, k, ratio):
    m = decay(a, D, k)
    b = m * a / 2
    R = 1 / ratio
    return np.log((R + np.sqrt(R * R - 1 + b * b)) / (1 + b)) / m


# ---------- independent solvers ----------
def solve_cylinder(L, a, D, k_wall, k_bottom, nr=16, nz=200):
    """Finite-volume solution of the axisymmetric diffusion problem."""
    dr, dz = a / nr, L / nz
    edges = np.linspace(0, a, nr + 1)
    ring = np.pi * (edges[1:]**2 - edges[:-1]**2)
    link = D * 2 * np.pi * edges[1:-1] / dr
    main_r = np.zeros(nr)
    main_r[:-1] += link
    main_r[1:] += link
    main_r[-1] += 2 * np.pi * a * k_wall / (1 + k_wall * dr / (2 * D))
    radial = diags([-link, main_r, -link], [-1, 0, 1])
    main_z = np.full(nz, 2 * D / dz)
    main_z[0] = 3 * D / dz
    main_z[-1] = D / dz + k_bottom / (1 + k_bottom * dz / (2 * D))
    off = np.full(nz - 1, -D / dz)
    axial = diags([off, main_z, off], [-1, 0, 1])
    matrix = kron(axial, diags([ring], [0])) + kron(identity(nz) * dz, radial)
    rhs = np.zeros((nz, nr))
    rhs[0] = ring * 2 * D / dz
    c = spsolve(matrix.tocsc(), rhs.ravel()).reshape(nz, nr)
    mean = c @ ring / ring.sum()
    bottom = mean[-1] / (1 + k_bottom * dz / (2 * D))
    wall = c[:, -1] / (1 + k_wall * dr / (2 * D))
    return (np.arange(nz) + 0.5) * dz, mean, bottom, c[:, 0], wall


def depth_by_integration(a, D, k, ratio):
    """Integrate the slice balance upward from the bottom to the mouth."""
    def rhs(s, y):
        return [y[1], 2 * k / (a * D) * y[0]]

    def reached(s, y):
        return y[0] - 1 / ratio
    reached.terminal = True
    sol = solve_ivp(rhs, (0, 1), [1, k / D], events=reached,
                    rtol=1e-10, atol=1e-12)
    return sol.t_events[0][0]


def depth_with_migration(acid, alpha):
    """Nernst-Planck transport with inert H+ and HSO4-; psi = F*phi/(RT)."""
    anion = (acid + c0) / c0            # all sulfate counted as bisulfate
    proton = anion - 2                  # electroneutrality at the mouth

    def cupric(psi):
        return (anion * np.exp(psi) - proton * np.exp(-psi)) / 2

    psi_b = brentq(lambda p: cupric(p) * np.exp(alpha * p) - ratio_target,
                   -1, 0, xtol=1e-15)

    def rhs(s, y):
        psi, flux = y
        inert = anion * np.exp(psi) + proton * np.exp(-psi)
        c = cupric(psi)
        return [flux / (D * (inert / 2 + 2 * c)),
                2 * k / a * c * np.exp(alpha * psi)]

    def reached(s, y):
        return y[0]
    reached.terminal = True
    sol = solve_ivp(rhs, (0, 1), [psi_b, k * ratio_target], events=reached,
                    rtol=1e-9, atol=1e-14)
    return sol.t_events[0][0], psi_b, 1 + 4 / (anion + proton)


# ---------- main result and its tests ----------
m = decay(a, D, k)
b = m * a / 2
L_star = critical_depth(a, D, k, ratio_target)
L_short = np.arccosh(1 / ratio_target) / m - a / 2
assert abs(L_short / L_star - 1) < 5e-3

currents = np.array([0.5, 1, 2, 5]) * 1e-3
depths = [critical_depth(a, D, j / (2 * F * c0), ratio_target) for j in currents]
for j, depth in zip(currents, depths):
    direct = depth_by_integration(a, D, j / (2 * F * c0), ratio_target)
    assert abs(direct / depth - 1) < 1e-6


def full_depth(nr, nz):
    return brentq(lambda L: solve_cylinder(L, a, D, k, k, nr, nz)[2]
                  - ratio_target, 0.7 * L_star, 1.3 * L_star, xtol=1e-9)


L_coarse, L_full = full_depth(8, 100), full_depth(16, 200)
assert abs(L_full / L_star - 1) < 5e-3
assert abs(L_coarse / L_full - 1) < 1e-3

z, mean, bottom_deep, axis, wall = solve_cylinder(deep_via, a, D, k, k)
profile_error = np.max(np.abs(mean - profile(z, deep_via, a, D, k)))
assert profile_error < 5e-4
mid = len(z) // 2
radial_drop = axis[mid] / wall[mid] - 1
assert abs(radial_drop / (k * a / (2 * D)) - 1) < 0.02
z90 = brentq(lambda x: profile(x, deep_via, a, D, k) - 0.9, 0, deep_via)
assert abs(np.interp(z90, z, mean) - 0.9) < 5e-4

# The one-dimensional formula must fail when k*a/D is not small
k_fast = 300 * k
fast_full = solve_cylinder(L_star, a, D, k_fast, k_fast)[2]
fast_error = abs(bottom_conc(L_star, a, D, k_fast, k_fast) / fast_full - 1)
slow_full = solve_cylinder(L_star, a, D, k, k)[2]
slow_error = abs(bottom_conc(L_star, a, D, k, k) / slow_full - 1)
assert slow_error < 1e-3 and fast_error > 0.1

# Mass balance: supply through the mouth equals wall plus bottom deposition
wall_part = quad(lambda x: 2 * k / a * profile(x, L_star, a, D, k), 0, L_star)[0]
J = mouth_flux(L_star, a, D, k)
assert abs((wall_part + k * ratio_target) / J - 1) < 1e-8

# ---------- neglected effects ----------
L_mig, psi_mig, D_factor = depth_with_migration(acid_total, 0.0)
L_pot, psi_pot, _ = depth_with_migration(acid_total, alpha)
L_excess = depth_with_migration(1000 * acid_total, alpha)[0]
assert abs(L_excess / L_star - 1) < 2e-3
assert abs(critical_depth(a, D * D_factor, k, ratio_target) / L_mig - 1) < 0.02

# Supply from outside: patches of a uniform sink disc on a half space
n = 800
x = (np.arange(n) + 0.5) * 2 / n - 1
X, Y = np.meshgrid(x, x)
inside = X**2 + Y**2 < 1


def disc_drop(x0):              # in units of J*a/D
    return np.sum(inside / np.hypot(X - x0, Y)) * (2 / n)**2 / (2 * np.pi)


assert abs(disc_drop(0.0) - 1) < 5e-3
assert disc_drop(0.5) < disc_drop(0.0)
outside_drop = J * a / D
L_outside = brentq(lambda L: bottom_conc(L, a, D, k, k)
                   / (1 + mouth_flux(L, a, D, k) * a / D) - ratio_target,
                   0.1 * L_star, L_star)

ratio_half = bottom_conc(L_star, a / 2, D, k, k)
half_full = solve_cylinder(L_star, a / 2, D, k, k)[2]
assert abs(ratio_half / half_full - 1) < 1e-3
k_b = bottom_boost * k
boosted = bottom_boost * bottom_conc(L_star, a, D, k, k_b)
boosted_full = bottom_boost * solve_cylinder(L_star, a, D, k, k_b)[2]
assert abs(boosted / boosted_full - 1) < 5e-3

speed = i_mouth / (2 * F) * copper_molar_mass / copper_density
back_fraction = np.exp(-2 * F * overpotential / RT)

# ---------- printed numbers ----------
print(f"via radius a = {a/UM:.2f} um")
print(f"diffusivity D = {D:.2e} cm2/s")
print(f"cupric concentration at mouth c0 = {c0*1e3:.3f} mol/L")
print(f"current density at mouth = {i_mouth*1e3:.2f} mA/cm2")
print(f"deposition constant k = {k:.4e} cm/s")
print(f"decay length 1/m = {1/m/UM:.2f} um")
print(f"bottom parameter b = {b:.5f} (no unit)")
print(f"R = {1/ratio_target:.5f}, arccosh R = {np.arccosh(1/ratio_target):.5f}")
print(f"m L* = {m*L_star:.5f} (no unit)")
print(f"critical depth L* = {L_star/UM:.2f} um = {L_star*10:.5f} mm")
print(f"depth over diameter at L* = {L_star/(2*a):.2f}")
print(f"short formula for L* = {L_short/UM:.2f} um")
print(f"L* from full cylinder solution = {L_full/UM:.3f} um")
print(f"shift of that on halving the mesh = {(L_full-L_coarse)/UM:.5f} um")
for fraction in (0, 0.25, 0.5, 0.75, 1):
    value = profile(fraction * L_star, L_star, a, D, k)
    print(f"c/c0 at z = {fraction:.2f} L*: {value:.4f}")
for j, depth in zip(currents, depths):
    print(f"L* at {j*1e3:.1f} mA/cm2 = {depth/UM:.2f} um")
print(f"mouth growth rate = {speed*1e7*60:.2f} nm/min")
print(f"bottom growth rate at L* = {ratio_target*speed*1e7*60:.2f} nm/min")
print(f"diffusion time L*^2/D = {L_star**2/D:.2f} s")
print(f"time to grow one radius at mouth = {a/speed:.0f} s")
print(f"deep via: depth = {deep_via/UM:.1f} um")
print(f"deep via: bottom/mouth growth = {bottom_conc(deep_via,a,D,k,k):.4f}")
print(f"deep via: same from full cylinder = {bottom_deep:.4f}")
print(f"deep via: wall growth is 0.9 of mouth at z = {z90/UM:.2f} um")
print(f"deep via: largest profile error = {profile_error:.1e} of c0")
print(f"k a/D = {k*a/D:.3e} (no unit)")
print(f"relative radial drop, axis to wall = {radial_drop:.3e}")
print(f"1D error in bottom ratio, this k = {100*slow_error:.4f} %")
print(f"1D error in bottom ratio, 300 k, against this mesh = {100*fast_error:.1f} %")
print(f"mouth flux over wall flux at mouth, J/(k c0) = {J/k:.3f}")
print(f"sulfuric acid total = {acid_total*1e3:.2f} mol/L")
print(f"migration factor on D at mouth = {D_factor:.4f}")
print(f"L* with migration = {L_mig/UM:.2f} um")
print(f"transfer coefficient alpha = {alpha:.2f}")
print(f"L* with migration and potential drop = {L_pot/UM:.2f} um")
print(f"potential drop to the bottom = {-psi_pot*RT/F*1e3:.3f} mV")
print(f"L* in 1000-fold acid (limit test) = {L_excess/UM:.2f} um")
print(f"outside drop for a lone via, at most = {100*outside_drop:.2f} % of c0")
print(f"L* of a lone via relative to flat surface, at least = {L_outside/UM:.2f} um")
print(f"bottom/mouth at L* with half radius = {ratio_half:.4f}")
print(f"back reaction at {overpotential:.2f} V = {100*back_fraction:.3f} %")
print(f"bottom constant raised by factor = {bottom_boost:.0f}")
print(f"bottom/mouth growth with raised constant = {boosted:.3f}")
print("finished without a failed check")
```

Running it gives:

```
via radius a = 2.50 um
diffusivity D = 5.00e-06 cm2/s
cupric concentration at mouth c0 = 0.250 mol/L
current density at mouth = 1.00 mA/cm2
deposition constant k = 2.0729e-05 cm/s
decay length 1/m = 54.91 um
bottom parameter b = 0.02276 (no unit)
R = 1.11111, arccosh R = 0.46715
m L* = 0.44497 (no unit)
critical depth L* = 24.43 um = 0.02443 mm
depth over diameter at L* = 4.89
short formula for L* = 24.40 um
L* from full cylinder solution = 24.437 um
shift of that on halving the mesh = -0.00005 um
c/c0 at z = 0.00 L*: 1.0000
c/c0 at z = 0.25 L*: 0.9576
c/c0 at z = 0.50 L*: 0.9270
c/c0 at z = 0.75 L*: 0.9079
c/c0 at z = 1.00 L*: 0.9000
L* at 0.5 mA/cm2 = 35.05 um
L* at 1.0 mA/cm2 = 24.43 um
L* at 2.0 mA/cm2 = 16.93 um
L* at 5.0 mA/cm2 = 10.29 um
mouth growth rate = 22.05 nm/min
bottom growth rate at L* = 19.85 nm/min
diffusion time L*^2/D = 1.19 s
time to grow one radius at mouth = 6802 s
deep via: depth = 50.0 um
deep via: bottom/mouth growth = 0.6813
deep via: same from full cylinder = 0.6814
deep via: wall growth is 0.9 of mouth at z = 8.33 um
deep via: largest profile error = 5.6e-05 of c0
k a/D = 1.036e-03 (no unit)
relative radial drop, axis to wall = 5.183e-04
1D error in bottom ratio, this k = 0.0024 %
1D error in bottom ratio, 300 k, against this mesh = 24.3 %
mouth flux over wall flux at mouth, J/(k c0) = 19.169
sulfuric acid total = 1.80 mol/L
migration factor on D at mouth = 1.2778
L* with migration = 27.62 um
transfer coefficient alpha = 0.50
L* with migration and potential drop = 26.76 um
potential drop to the bottom = 0.336 mV
L* in 1000-fold acid (limit test) = 24.44 um
outside drop for a lone via, at most = 1.99 % of c0
L* of a lone via relative to flat surface, at least = 22.06 um
bottom/mouth at L* with half radius = 0.8228
back reaction at 0.10 V = 0.042 %
bottom constant raised by factor = 10
bottom/mouth growth with raised constant = 8.297
finished without a failed check
```
